# Joint Fitting of MOS Admittance Spectra with Fisher-Matrix Error Analysis

## One frequency, two unknowns

Take a trap response with a single relaxation time, measured at one angular frequency $\omega$. With time dependence $e^{j\omega t}$, let its admittance per area divided by $\omega$ be

$$h=\frac{jC}{1+jx}=\frac{C(x+j)}{1+x^2},\qquad x=\omega\tau .$$

The real part is a conductance divided by $\omega$, and the imaginary part is a capacitance. Their ratio is $x$, and the imaginary part times $1+x^2$ is $C$. Two readings thus give two parameters, and no fitting program is needed.

How well are they known? Use $\ln C$ and $\ln\tau$ as parameters, so that small errors are relative errors. The sensitivities are

$$\frac{\partial h}{\partial\ln C}=\frac{jC}{1+jx},\qquad
\frac{\partial h}{\partial\ln\tau}=x\frac{dh}{dx}=\frac{Cx}{(1+jx)^2}.$$

Suppose both readings carry independent Gaussian errors of standard deviation $e$. The Fisher matrix collects products of sensitivities, $F_{ab}=\mathrm{Re}(\partial_a h^*\,\partial_b h)/e^2$. Its diagonal elements follow from the moduli. For the mixed element,

$$\mathrm{Re}\,\frac{-jx}{(1-jx)(1+jx)^2}
=\mathrm{Re}\,\frac{-jx(1-jx)}{(1+x^2)^2}=-\frac{x^2}{(1+x^2)^2}.$$

Therefore

$$F=\frac{C^2}{e^2}\begin{pmatrix}\dfrac1{1+x^2}&-\dfrac{x^2}{(1+x^2)^2}\\[2mm]-\dfrac{x^2}{(1+x^2)^2}&\dfrac{x^2}{(1+x^2)^2}\end{pmatrix},\qquad
\det F=\frac{C^4}{e^4}\frac{x^2}{(1+x^2)^4}.$$

Inverting this $2\times2$ matrix gives the variances and the correlation coefficient:

$$\mathrm{var}\ln C=\frac{e^2}{C^2}(1+x^2)^2,\quad
\mathrm{var}\ln\tau=\frac{e^2}{C^2}\frac{(1+x^2)^3}{x^2},\quad
\rho=\frac{x}{\sqrt{1+x^2}}.$$

At $x=1$ the error of $\ln C$ is $2e/C$. If $\tau$ were known beforehand it would be $1/\sqrt{F_{11}}=\sqrt2\,e/C$. The first is the marginal error, the second the conditional error. Their ratio $\sqrt2$ equals $1/\sqrt{1-\rho^2}$ with $\rho^2=1/2$.

For $x\gg1$ the response tends to $C/(\omega\tau)$. Only $C/\tau$ is then visible, and $\rho\to1$. For $x\ll1$ the correlation vanishes, but $\tau$ is poorly measured because the response hardly contains it. A small correlation is not by itself a sign of a good measurement.

## Adding the oxide creates an exact ambiguity

In a MOS capacitor the trap branch is in parallel with a depletion capacitance $C_D$, and both are in series with the oxide capacitance $C_{ox}$. All capacitances are per area. For one relaxation time $\tau_1$ and trap capacitance $C_1$, the complex terminal capacitance is

$$\frac{C_{ox}\left[C_D+C_1/(1+j\omega\tau_1)\right]}{C_{ox}+C_D+C_1/(1+j\omega\tau_1)}
=\frac{C_{ox}(C_D+C_1)+j\omega\tau_1C_{ox}C_D}{C_{ox}+C_D+C_1+j\omega\tau_1(C_{ox}+C_D)} .$$

Dividing numerator and denominator by $C_{ox}+C_D+C_1$ turns this into

$$\frac{C_{lo}+j\omega T\,C_{hi}}{1+j\omega T},\qquad
T=\tau_1\frac{C_{ox}+C_D}{C_{ox}+C_D+C_1},$$

where $C_{lo}$ is $C_{ox}$ in series with $C_D+C_1$, and $C_{hi}$ is $C_{ox}$ in series with $C_D$. The whole spectrum contains three numbers, while the circuit has four elements. A numerical test confirmed that a circuit with 10 % more oxide capacitance and readjusted other elements has the same spectrum. More frequencies cannot cure this. One of the four elements must be known independently; in practice this is usually $C_{ox}$.

## From one trap to a continuum

Consider an n-type semiconductor in depletion, where interface states exchange electrons with the conduction band. Holes, tunnelling and series resistance are neglected. A state with occupation $f$ obeys

$$\frac{df}{dt}=c\,n_s(1-f)-r f,$$

where $n_s$ is the surface electron density, $c$ the capture coefficient and $r$ the emission rate. Equilibrium at occupation $f_0$ requires $r=c\,n_s(1-f_0)/f_0$. Hence $c\,n_s+r=c\,n_s/f_0$. Define $\tau=1/(c\,n_s)$.

A small surface-potential signal $\delta\psi$ changes the electron density by $\delta n_s=n_s\,q\delta\psi/k_BT$. To first order,

$$j\omega\,\delta f=\frac{1-f_0}{\tau}\frac{q\delta\psi}{k_BT}-\frac{\delta f}{\tau f_0}
\;\Rightarrow\;
\delta f=\frac{f_0(1-f_0)}{1+j\omega\tau f_0}\frac{q\,\delta\psi}{k_BT}.$$

A positive $\delta\psi$ draws electrons to the interface, which is a conventional current from the surface into the bulk. The trap admittance is therefore $+j\omega q\int D\,\delta f\,dE/\delta\psi$, with $D$ the state density per area and energy. Let $D$ and $c$ be constant over all energies that contribute. This range shifts with frequency and band bending, so for a whole spectrum it is wider than for a single frequency. Since $df_0/dE=-f_0(1-f_0)/k_BT$, the energy integral becomes an integral over occupation:

$$\frac{Y_{it}}{\omega}=jq^2D\int_0^1\frac{df_0}{1+jxf_0}=C_{it}\,g(x),\qquad
g(x)=\frac{\ln(1+jx)}{x},\quad C_{it}=q^2D .$$

Separating the parts,

$$g(x)=\frac{\ln(1+x^2)}{2x}+j\,\frac{\arctan x}{x}.$$

The conductance part peaks at $x=1.980$ with height $0.4024$. The nonlinear rate equation, integrated in time at small amplitude for a grid of trap energies, reproduces $g$ to a relative difference of $1.0\times10^{-5}$ at the three values of $x$ tested.

## Potential fluctuations

Fixed charges make the band bending vary along the interface. Let it be Gaussian, with standard deviation $\sigma$ in units of $k_BT/q$. A rise of the surface potential by $v$ such units multiplies $n_s$ by $e^{v}$ and $\tau$ by $e^{-v}$. The Gaussian is symmetric, so the local value can be written $\tau e^{\sigma z}$ with $z$ a standard normal variable. Here $\tau$ belongs to the mean band bending; the mean capture time is larger, $\tau e^{\sigma^2/2}$.

Assume that all patches see the same ac surface potential and have the same $D$ and $C_D$. Their admittances then add in parallel. With $\langle\cdot\rangle$ the average over $z$,

$$P\equiv\frac{G_p}{\omega}+jC_p=C_{it}\,s(y)+jC_D,\qquad
s(y)=\langle g(e^{y+\sigma z})\rangle,\quad y=\ln\omega\tau .$$

The oxide in series gives the terminal quantity

$$K\equiv\frac{G_m}{\omega}+jC_m=\frac{jC_{ox}P}{P+jC_{ox}} .$$

The common ac potential is an assumption about lateral scale. If patches are wide compared with the oxide and depletion thicknesses, each has its own oxide capacitor, and $K$ rather than $P$ must be averaged. The effect of this choice is measured below.

## Sensitivities and what they say

Write $\varphi(y)=g(e^y)$ and let $w(z)$ be the normal density, for which $zw=-w'$. Integration by parts gives

$$\frac{\partial s}{\partial\sigma}=\int w\,z\,\varphi'(y+\sigma z)\,dz
=\int w\,\frac{d}{dz}\varphi'(y+\sigma z)\,dz=\sigma s'' .$$

The derivatives of $P$ with respect to $\ln D,\ \ln\tau,\ \sigma,\ \ln C_D$ are thus

$$C_{it}s,\qquad C_{it}s',\qquad C_{it}\sigma s'',\qquad jC_D .$$

Density scales the trap part of $P$, capture time shifts it along the logarithmic frequency axis, and fluctuation broadens it like diffusion. At $\sigma=0$ the third sensitivity vanishes and the Fisher matrix for $\sigma$ is singular. The parameter $\sigma^2$ has the finite sensitivity $C_{it}s''/2$ and should be used when fluctuations are very weak.

The oxide enters through the quotient rule:

$$\frac{\partial K}{\partial P}=\frac{jC_{ox}(P+jC_{ox}-P)}{(P+jC_{ox})^2}=\left(\frac KP\right)^2,\qquad
\frac{\partial K}{\partial\ln C_{ox}}=\frac{jC_{ox}P^2}{(P+jC_{ox})^2}.$$

**Ideal conductance data.** Suppose $G_p/\omega$ itself is known over an unlimited window, with uniform noise and equal spacing in $\ln\omega$. Let $s$ now denote its real part, which vanishes at both ends. Then $\int ss'\,dy=\int s's''\,dy=0$, so $\tau$ decouples. But $\int ss''\,dy=-\int s'^2dy$. With $A=\int s^2dy$, $B=\int s'^2dy$ and $Q=\int s''^2dy$, the block for $(\ln D,\sigma)$ and its correlation are

$$F\propto\begin{pmatrix}A&-\sigma B\\-\sigma B&\sigma^2Q\end{pmatrix},\qquad
\rho(D,\sigma)=\frac{B}{\sqrt{AQ}}>0 .$$

Inversion reverses the sign of the off-diagonal element. A broader peak is lower, and a larger density restores its height.

For large $\sigma$, $s$ approaches a Gaussian of variance $\sigma^2$. The weight $s^2$ then has $\overline{y^2}=\sigma^2/2$ and $\overline{y^4}=3\sigma^4/4$, with $y$ measured from the peak. From $s'=-ys/\sigma^2$ and $s''=(y^2/\sigma^4-1/\sigma^2)s$,

$$\frac BA=\frac1{2\sigma^2},\qquad \frac QA=\frac{3/4-1+1}{\sigma^4}=\frac3{4\sigma^4},\qquad \rho\to\frac1{\sqrt3}.$$

The computed values are 0.516, 0.566 and 0.577 for $\sigma=0.5$, 2 and 10.

**Window far below the peak.** For small $x$, $g\simeq x/2+j$. Averaging gives

$$P\simeq \tfrac12 C_{it}\,\omega\tau e^{\sigma^2/2}+j(C_{it}+C_D).$$

Two combinations survive, so two of the four parameter directions are invisible at this order. The next conductance term, $-x^3/4$, averages to $-x^3e^{9\sigma^2/2}/4$. Relative to the leading term it is $x^2e^{4\sigma^2}/2$ in magnitude. Because $\ln(1+x^2)\ge x^2-x^4/2$, this is an upper bound on the relative error of the leading term, so $\omega\tau e^{2\sigma^2}\ll1$ is sufficient for the limit. The loss of information was tested at $\sigma=1$ and $\omega\tau$ from $10^{-5}$ to $10^{-4}$.

## The fitting algorithm

Let $K_i$ be the model at frequency $i$, $d_i$ the datum, and $e_i$ the known error of each quadrature. Minimise

$$\chi^2=\sum_i\frac{|d_i-K_i(\theta)|^2}{e_i^2},\qquad \theta=(\ln D,\ln\tau,\sigma,\ln C_D).$$

1. Remove the calibrated oxide: $P_i=jC_{ox}d_i/(jC_{ox}-d_i)$, which is the formula for $K$ solved for $P$.
2. Start from the conductance peak: $C_{it}=(G_p/\omega)_{max}/0.4024$ and $\tau=1.980/\omega_{peak}$. Take $\sigma=1$, and $C_D$ from $C_p$ at the highest frequency.
3. Linearise, $K(\theta+\delta\theta)\simeq K+\sum_b\partial_bK\,\delta\theta_b$. Setting the derivative of $\chi^2$ to zero gives

$$F\delta\theta=b,\quad F_{ab}=\sum_i\frac{\mathrm{Re}(\partial_aK_i^*\partial_bK_i)}{e_i^2},\quad
b_a=\sum_i\frac{\mathrm{Re}[\partial_aK_i^*(d_i-K_i)]}{e_i^2}.$$

4. Add a positive diagonal damping to $F$ while steps fail to lower $\chi^2$ (the Levenberg–Marquardt method), and iterate to convergence. The model is even in $\sigma$, so report $|\sigma|$.
5. Invert the undamped $F$. At the true parameters, $b$ is a sum of independent noise terms with covariance $F$. Hence $\delta\theta=F^{-1}b$ has covariance $F^{-1}FF^{-1}=F^{-1}$.

Step 5 holds as long as the model is nearly linear across the error region. Marginal errors are $\sqrt{(F^{-1})_{aa}}$; conditional errors, with all other parameters held fixed, are $1/\sqrt{F_{aa}}$.

An oxide error needs one more formula. If $\ln C_{ox}$ is taken too high by $\delta$, the fit minimises the combined change of the model. This requires $F\delta\theta+F_{\theta,ox}\delta=0$, so

$$\delta\theta=-F^{-1}F_{\theta,ox}\,\delta .$$

Refits with slightly wrong $C_{ox}$ confirm this linear response.

## A worked spectrum

The parameters are round model values: $T=300$ K, $D=5\times10^{11}$ eV$^{-1}$cm$^{-2}$, $\tau=10$ µs, $\sigma=2$ (51.7 mV), $C_D=0.1$ and $C_{ox}=1$ µF/cm². With $D$ per eV, one factor $q$ in $q^2D$ is absorbed by the unit, and $C_{it}=0.0801$ µF/cm². There are 41 frequencies from 100 Hz to 1 MHz. Each quadrature has noise of 0.1 % of $|Y|$.

At 31.6 kHz, $G_p/\omega=18.93$ and $C_p=143.6$ nF/cm². Taking the real part of $K$ gives

$$\frac{G_m}{\omega}=\frac{C_{ox}^2\,G_p/\omega}{(C_{ox}+C_p)^2+(G_p/\omega)^2}
=\frac{18.93}{1.1436^2+0.0189^2}=14.47\ \text{nF/cm}^2 ,$$

with capacitances in the denominator in units of $C_{ox}$.

From one noisy spectrum, the peak estimate starts at $D=2.93$ in units of $10^{11}$ eV$^{-1}$cm$^{-2}$, 41 % below the true value. The full fit reaches $D=4.997$, $\tau=10.01$ µs, $\sigma=2.002$ and $C_D=0.1000$ µF/cm². Its $\chi^2$ is 64.4. The expectation is $82-4=78$ with standard deviation $\sqrt{2\times78}=12.5$, so the fit is acceptable. Forcing $\sigma=0$ gives $D=3.88$, 22 % too low, and $\chi^2\simeq5\times10^4$. Here the data reject the wrong model clearly.

### Errors and correlations

| Parameter | Marginal | Conditional | 600 refits |
|---|---|---|---|
| $D$ | 0.187 % | 0.051 % | 0.180 % |
| $\tau$ | 0.528 % | 0.263 % | 0.541 % |
| $\sigma$ | 0.0088 | 0.0043 | 0.0085 |
| $C_D$ | 0.109 % | 0.026 % | 0.108 % |

The refits to independent noisy spectra support the Fisher errors within the tested 15 %. Quoting the conditional error of $D$ would understate its uncertainty by a factor $0.187/0.0513=3.6$.

The strongest correlations are $\rho(D,C_D)=-0.89$ and $\rho(D,\sigma)=0.87$. The first is strengthened by the low-frequency capacitance, which nearly fixes $C_{it}+C_D$, but this is not its only cause. At 1 MHz $C_p$ is still 107.7 nF/cm², 7.7 % above $C_D$, so the window does not show $C_D$ alone either. The second has the sign of the ideal conductance result but is larger than 0.57. The simulated data set differs from the ideal case by its finite window, its capacitance data and a free $C_D$.

The eigenvector of $F$ with the smallest eigenvalue is $(0.18,-0.21,0.96,-0.10)$ in the order of $\theta$. Along it the standard deviation is 0.0091, against $2.4\times10^{-4}$ along the strongest direction. The weakest direction is mainly $\sigma$, accompanied by more density and a shorter capture time. Eigenvectors depend on the parameter scales; this one refers to three logarithms and $\sigma$ in $k_BT/q$.

### What happens when data are removed

With $G_m$ alone, the linear errors grow to 139 % for $D$ and 736 % for $C_D$, with a correlation of 1.000 to the printed digits. The formula for $G_m$ shows why. Neglect the small $(G_p/\omega)^2$ in its denominator. A change $\delta\ln D$ raises $G_p$ in proportion and raises $C_p$ by $(C_p-C_D)\,\delta\ln D$. The measured conductance stays constant at the peak if

$$\frac{\delta\ln C_D}{\delta\ln D}=\frac{C_{ox}+C_p-2(C_p-C_D)}{2C_D}
=\frac{1.1436-0.0873}{0.2}=5.3 .$$

With the values of $C_p$ at 100 Hz and 1 MHz the same formula gives 5.1 and 5.5. One fixed ratio therefore nearly preserves $G_m$ over the whole window, not only at the peak. The ratio of the two errors is $736/139=5.3$. Errors this large lie outside the linear regime. They say that the combination is poorly determined, not how far it may wander. The range is in fact one-sided: $D$ can double with little change in $G_m$, but it cannot fall by 20 %, because $C_D$ would have to become negative to compensate. The correlation of $D$ with $\sigma$ is now $-0.57$, opposite in sign to the ideal case. That case assumed direct access to $G_p$, which conductance data with unknown $C_D$ do not provide. The capacitance channel supplies the missing scale.

With both quadratures but only the 21 points up to 10 kHz, the errors are 4.4 % for $D$, 12 % for $\tau$, 0.068 for $\sigma$ and 3.5 % for $C_D$. The correlation $\rho(D,C_D)=-0.9997$ shows the trade at constant $C_{it}+C_D$. That trade predicts an error ratio of $C_{it}/C_D=0.80$; the observed one is $3.49/4.43=0.79$. The other low-frequency combination is not yet isolated. Even at 100 Hz, the leading term $\tfrac12C_{it}\,\omega\tau e^{\sigma^2/2}$ would give $G_p/\omega=1.86$ nF/cm², while the model value is 1.41.

### The oxide and the patch model

If $C_{ox}$ is also fitted, its linear error is 45.5 %, and that of $D$ rises to 12.6 %. The continuum removes the exact ambiguity of the single relaxation time, but only weakly. With an independent 1 % calibration, the error of $C_{ox}$ after the fit is still 1 %, so the spectrum adds almost nothing to it. Taking $C_{ox}$ 1 % too high shifts $D$ by $-0.277$ %. The independent contributions add in quadrature:

$$\sqrt{0.187^2+0.277^2}\ \%=0.334\ \% ,$$

which is the error found from the Fisher matrix with the calibration included. For $D$, the oxide calibration now matters more than the noise. For $\sigma$ it is irrelevant: the shift is 0.00016 against an error of 0.0088.

Finally, noise-free data were generated for patches with separate oxide capacitors, all with the same $D$ and $C_D$, and fitted with the common-potential model. The fit returns $D=4.99$ and $\sigma=1.99$, but $\tau=10.57$ µs. This 5.7 % shift is about eleven times the statistical error of $\tau$. The misfit adds only 3.7 to $\chi^2$, far less than its scatter of 12.5, so a $\chi^2$ check on a single spectrum would usually not reveal it. The Fisher matrix measures errors within the assumed model. The choice between the two lateral pictures must be added as a systematic error. The 5.7 % holds for patches with equal $C_D$. In a real depletion layer the local $C_D$ follows the local band bending, so patches with short $\tau$ have larger $C_D$ and are attenuated more by their oxide. For mean band bendings of 8 to 14 $k_BT/q$ and the same mean $C_D$, this raises the shift in $\tau$ to 9–11 %, while the misfit still adds only 3 to 4 to $\chi^2$.

The same caution applies to a density that varies over the energies contributing to the spectrum, to series resistance and leakage, and to noise correlated between frequencies. The first three change $K$ and need their own parameters or calibrations. The last changes the weights, and $F$ must then be built with the full inverse noise covariance. The numerical output below lists every fifth point of the spectrum and the full correlation matrix of the four-parameter fit.

## Computed results

```
T 300 K, kT/q 25.852 mV
true D 5.00 e11/(eV cm^2), Cit 0.08011 uF/cm^2
true tau 10.00 us, sigma 2.00 kT/q = 51.7 mV
CD 0.100, Cox 1.000 uF/cm^2
41 frequencies, 100 to 1000000 Hz, noise 0.10 % of |Y| per quadrature
rate-equation test, largest relative difference 1.0e-05
peak without fluctuations: omega tau 1.9803, height/Cit 0.4024
f (Hz), Gp/w, Cp, Gm/w, Cm (last four in nF/cm^2)
      100    1.409  179.730    1.012  152.349
      316    3.368  178.667    2.425  151.591
     1000    6.893  175.697    4.987  149.470
     3162   11.772  169.222    8.610  144.817
    10000   16.519  158.220   12.312  136.782
    31623   18.928  143.633   14.468  125.833
   100000   17.744  128.466   13.930  114.060
   316228   13.735  115.982   11.026  104.064
  1000000    8.921  107.734    7.270   97.315
start: D 2.932 e11/(eV cm^2), tau 9.967 us, sigma 1.000 kT/q, CD 0.10770 uF/cm^2
fit: D 4.997 e11/(eV cm^2), tau 10.009 us, sigma 2.002 kT/q, CD 0.10003 uF/cm^2
fit sigma=0: D 3.881 e11/(eV cm^2), tau 10.531 us, sigma 0.000 kT/q, CD 0.11101 uF/cm^2
fit to independent patches: D 4.988 e11/(eV cm^2), tau 10.570 us, sigma 1.991 kT/q, CD 0.10027 uF/cm^2
chi2: fit 64.4 (82 data - 4 = 78), sigma=0 50507, patches without noise 3.67
std at fitted values: D 0.187 %, tau 0.529 %, sigma 0.00883 kT/q, CD 0.109 %
std Fisher at truth: D 0.187 %, tau 0.528 %, sigma 0.00882 kT/q, CD 0.109 %
std from 600 refits: D 0.18 %, tau 0.541 %, sigma 0.00848 kT/q, CD 0.108 %
conditional std: D 0.0513 %, tau 0.263 %, sigma 0.00425 kT/q, CD 0.0259 %
correlations, order D tau sigma CD: Fisher | refits
  1.000  -0.306   0.873  -0.891 |   1.000  -0.343   0.856  -0.884
 -0.306   1.000  -0.239   0.639 |  -0.343   1.000  -0.265   0.673
  0.873  -0.239   1.000  -0.783 |   0.856  -0.265   1.000  -0.766
 -0.891   0.639  -0.783   1.000 |  -0.884   0.673  -0.766   1.000
weakest direction (lnD, lntau, sigma, lnCD): 0.181 -0.207 0.956 -0.101
std along it 0.0091, along strongest 2.38e-04
ideal conductance-only corr(D,sigma): sigma 0.5: 0.5162, sigma 2: 0.5657, sigma 10: 0.5773
std conductance only: D 139 %, tau 9.38 %, sigma 0.0147 kT/q, CD 736 %
conductance only: corr(D,sigma) -0.571, corr(D,CD) 1.000
std with 21 points up to 10 kHz: D 4.43 %, tau 11.8 %, sigma 0.0684 kT/q, CD 3.49 %
up to 10 kHz: corr(D,tau) -0.9962, corr(D,sigma) 0.9669, corr(tau,sigma) -0.9748, corr(D,CD) -0.9997
std Cox free: D 12.6 %, tau 7.12 %, sigma 0.0115 kT/q, CD 4.7 %
std of free Cox 45.5 %
std Cox calibrated to 1 %: D 0.334 %, tau 0.551 %, sigma 0.00882 kT/q, CD 0.15 %
std of calibrated Cox after fit 1 %
linear shift for Cox taken 1 % too high: D -0.277 %, tau -0.156 %, sigma 0.000164 kT/q, CD -0.103 %
```
